# Multiple steady deposition rates from film transport and site blocking: a program that tests the result

```python
"""
Result under test: a surface fed through a gas film obeys
    k_m (C_b - C_s) = k C_s / (1 + K C_s)^2 .
With x = K C_s, b = K C_b, Da = k/k_m there is one steady state if b <= 8.
For b > 8 there are three exactly when Da lies between
    Da(-,+) = [b^2 + 20 b - 8 -/+ sqrt(b (b-8)^3)] / 8 .
C_b, C_s: bulk and surface concentration; k_m: film transfer coefficient;
k: low-coverage rate constant; K: adsorption constant; theta: coverage.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, fsolve, minimize_scalar


def find_roots(func, low, high, points=8001):
    grid = np.linspace(low, high, points)
    positive = func(grid) > 0
    places = np.where(positive[:-1] != positive[1:])[0]
    return [brentq(func, grid[i], grid[i + 1], xtol=1e-13) for i in places]


def steady_states(b, da):
    """Surface values x from the flux balance itself."""
    return find_roots(lambda x: b - x - da * x / (1 + x) ** 2, 0.0, b)


def window(b):
    """Derived limits of Da for three steady states."""
    root = np.sqrt(b * (b - 8) ** 3)
    return (b * b + 20 * b - 8 - root) / 8, (b * b + 20 * b - 8 + root) / 8


# --- Rate law from elementary competitive site kinetics, slow reaction
k_slow, KG, conc, y_n = 1e-7, 2.0, 1.7, 0.6


def site_balance(theta):
    t_g, t_n = theta
    vacant = 1 - t_g - t_n
    react = k_slow * t_g * t_n
    return [KG * conc * vacant - t_g - react, y_n * vacant - t_n - react]


t_g, t_n = fsolve(site_balance, [0.4, 0.2], xtol=1e-13)
K_eff = KG / (1 + y_n)
k_eff = k_slow * y_n * KG / (1 + y_n) ** 2
law = k_eff * conc / (1 + K_eff * conc) ** 2
assert abs(k_slow * t_g * t_n / law - 1) < 1e-5

# --- Peak and steepest fall of the rate law, by numerical sampling
xs = np.linspace(0, 20, 200001)
shape = xs / (1 + xs) ** 2
slope = np.gradient(shape, xs)
assert abs(xs[shape.argmax()] - 1) < 1e-3 and abs(shape.max() - 0.25) < 1e-8
assert abs(xs[slope.argmin()] - 2) < 1e-2
assert abs(slope.min() + 1 / 27) < 1e-6

# --- Symbolic discriminant of the cubic balance against the derived window
X, B, A = sp.symbols("X B A", positive=True)
cubic = sp.expand((X - B) * (1 + X) ** 2 + A * X)
total, product = B ** 2 / 4 + 5 * B - 2, (1 + B) ** 3
disc = sp.discriminant(cubic, X)
assert sp.expand(disc + 4 * A * (A ** 2 - total * A + product)) == 0
assert sp.expand(total ** 2 - 4 * product - B * (B - 8) ** 3 / 16) == 0

# --- Counting steady states: never more than one for b <= 8
da_scan = np.concatenate([np.geomspace(0.1, 1e4, 300), np.linspace(26, 28, 41)])
for b_test in (0.5, 2.0, 5.0, 7.9, 8.0):
    assert all(len(steady_states(b_test, da)) == 1 for da in da_scan)
# --- Three inside the window and one outside it for b > 8
for b_test in (9.0, 12.0, 22.0, 60.0):
    low, high = window(b_test)
    assert low > 27
    for da, number in ((low * 0.999, 1), (low * 1.001, 3),
                       (high * 0.999, 3), (high * 1.001, 1)):
        assert len(steady_states(b_test, da)) == number
    # turning points located numerically from Da(x)
    g = lambda x: (b_test - x) * (1 + x) ** 2 / x
    opts = {"xatol": 1e-9}
    turn_min = minimize_scalar(g, bounds=(0.01, 2), method="bounded", options=opts)
    turn_max = minimize_scalar(lambda x: -g(x), bounds=(2, b_test),
                               method="bounded", options=opts)
    spread = np.sqrt(b_test * (b_test - 8))
    assert abs(turn_min.x - (b_test - spread) / 4) < 1e-5
    assert abs(turn_max.x - (b_test + spread) / 4) < 1e-4
    assert abs(turn_min.fun / low - 1) < 1e-9
    assert abs(-turn_max.fun / high - 1) < 1e-9

# --- Worked example: rough process values and chosen kinetic parameters
T = 773.0                       # K
p_total, p_feed = 760.0, 0.055  # Torr
K_torr = 400.0                  # 1/Torr, chosen
diff, film = 2.5e-4, 0.01       # m^2/s (high side, hydrogen-rich gas only), m
k_surf = 2.5                    # m/s, chosen
lat_a, lat_c = 0.319e-9, 0.519e-9
mass = 114.8 * const.atomic_mass
kT = const.k * T
per_torr = const.torr / kT      # molecules per m^3 at 1 Torr
K_si = K_torr / per_torr
C_b = p_feed * per_torr
k_m = diff / film
b, Da = K_torr * p_feed, k_surf / k_m
cell_area = np.sqrt(3) / 2 * lat_a ** 2
sites = 1 / cell_area
ga_density = 2 / (cell_area * lat_c)
growth_unit = k_m / K_si / ga_density * 1e9   # nm/s per unit of b - x
states = steady_states(b, Da)
assert len(states) == 3
da_low, da_high = window(b)

# --- Stability to small, laterally uniform disturbances,
# --- with storage in adsorbed layer and diffusing film
def largest_growth_rate(x, nodes=80):
    dz = film / nodes
    jac = np.zeros((nodes, nodes))
    for i in range(1, nodes):
        jac[i, i] = -2 * diff / dz ** 2
        jac[i, i - 1] = diff / dz ** 2
        if i + 1 < nodes:
            jac[i, i + 1] = diff / dz ** 2
    capacity = sites * K_si / (1 + x) ** 2 + dz / 2
    rate_slope = k_surf * (1 - x) / (1 + x) ** 3
    jac[0, 0] = -(diff / dz + rate_slope) / capacity
    jac[0, 1] = diff / dz / capacity
    return np.linalg.eigvals(jac).real.max()


eigen = [largest_growth_rate(x) for x in states]
assert eigen[0] < 0 < eigen[1] and eigen[2] < 0


# --- Coverage dynamics of a laterally uniform surface: basins and jumps
def settle(b_now, x_start):
    def rhs(_, th):
        x = th / (1 - th)
        return b_now - x - Da * x / (1 + x) ** 2
    sol = solve_ivp(rhs, (0, 400), [x_start / (1 + x_start)],
                    method="LSODA", rtol=1e-9, atol=1e-12)
    return sol.y[0, -1] / (1 - sol.y[0, -1])


assert abs(settle(b, states[1] * 0.98) - states[0]) < 1e-4
assert abs(settle(b, states[1] * 1.02) - states[2]) < 1e-3

# --- Feed pressures at the folds for fixed Da
fold_roots = np.roots([1, 3, 3 - Da, 1 + Da])
fold_x = np.sort([r.real for r in fold_roots if abs(r.imag) < 1e-9 and r.real > 1])
assert len(fold_x) == 2
b_of_x = lambda x: x + Da * x / (1 + x) ** 2
b_up, b_down = b_of_x(fold_x[0]), b_of_x(fold_x[1])
num_up = -minimize_scalar(lambda x: -b_of_x(x), bounds=(0, 2), method="bounded").fun
num_down = minimize_scalar(b_of_x, bounds=(2, 50), method="bounded").fun
assert abs(num_up - b_up) < 1e-6 and abs(num_down - b_down) < 1e-6
assert settle(0.99 * b_up, states[0]) < 2 < settle(1.01 * b_up, states[0])
assert settle(0.99 * b_down, states[2]) < 2 < settle(1.01 * b_down, states[2])

# --- Neglected: finite gallium adsorption rate, bounded by the collision rate
# --- (nitrogen adsorption stays equilibrated)
collision = np.sqrt(8 * kT / (np.pi * mass)) / 4


def finite_adsorption(sticking):
    ratio = k_surf / (sticking * collision)

    def net(th):
        react = th * (1 - th)
        x = b - Da * react
        return x * (1 - th) - th - ratio * react
    return [Da * th * (1 - th) * growth_unit for th in find_roots(net, 0.0, 1.0)]


# --- Neglected: thermal diffusion in a film with a linear temperature profile
# --- and a uniform product of gas density and diffusivity
def soret(T_gas, alpha):
    profile = lambda s: (T_gas + (T - T_gas) * s) / T
    integral = quad(lambda s: profile(s) ** alpha, 0, 1)[0]
    return b * (T_gas / T) ** alpha, Da * integral


b_s, da_s = soret(300.0, 1.0)
flux_test = 3.0
direct = solve_ivp(lambda s, y: -flux_test - y * (T - 300) / (300 + (T - 300) * s),
                   (0, 1), [b], rtol=1e-10, atol=1e-12).y[0, -1]
assert abs(direct - (b_s - flux_test * da_s / Da)) < 1e-6

# --- Neglected: mean-field repulsion g*kT*theta between gallium species only
theta_grid = np.linspace(0.5, 0.999, 20001)


def lowest_feed(g_rep):
    th = theta_grid
    return (th / (1 - th) * np.exp(g_rep * th) + Da * th * (1 - th)).min()


g_limit = brentq(lambda g_rep: lowest_feed(g_rep) - b, 0, 2)


def count_repulsion(g_rep):
    func = lambda th: b - th / (1 - th) * np.exp(g_rep * th) - Da * th * (1 - th)
    return len(find_roots(func, 0.0, 0.9999))


assert count_repulsion(0.97 * g_limit) == 3 and count_repulsion(1.03 * g_limit) == 1

# --- Neglected: temperature dependence of K, pyrolysis, reaction heat
# --- (K treated as a pure gallium adsorption constant, sticking probability 1)
attempt = 1e13                  # 1/s, rough
desorb = collision / (K_si * sites)
E_des = kT * np.log(attempt / desorb)
b_at = lambda t: b * np.sqrt(T / t) * np.exp(E_des / const.k * (1 / t - 1 / T))
T_eight = brentq(lambda t: b_at(t) - 8, T, T + 200)
E_gas, A_gas, heat = 2.6, 3e15, 3.0   # eV, 1/s, eV, all rough; pyrolysis without attack by H2
k_gas = A_gas * np.exp(-E_gas * const.e / kT)
pyrolysis = k_gas * film ** 2 / diff
fast_flux = k_m / K_si * (b - states[0])
warming = fast_flux * heat * const.e / (4 * const.sigma * T ** 3)

# --- Output
print("Da windows for three steady states (dimensionless):")
for b_show in (9.0, 12.0, b):
    print(f" K*C_b = {b_show:.0f}: Da from %.2f to %.2f" % window(b_show))
print(f"Temperature {T:.0f} K, total pressure {p_total:.0f} Torr")
print(f"Precursor feed pressure {p_feed:.3f} Torr")
print(f"Adsorption constant K {K_torr:.0f} 1/Torr")
print(f"Diffusivity {diff*1e4:.1f} cm2/s, film {film*100:.1f} cm")
print(f"k_m {k_m*100:.2f} cm/s, k {k_surf*100:.0f} cm/s")
print(f"Bulk concentration {C_b*1e-6:.3e} 1/cm3")
print(f"K*C_b {b:.2f}, Da {Da:.1f} (dimensionless)")
print(f"GaN lattice a {lat_a*1e9:.3f} nm, c {lat_c*1e9:.3f} nm")
print(f"Ga density {ga_density*1e-6:.3e} 1/cm3")
print(f"Site density {sites*1e-4:.3e} 1/cm2")
print(f"Transport-limited growth {b*growth_unit:.4f} nm/s")
print(f"Peak kinetic growth k/(4K) {Da/4*growth_unit:.4f} nm/s")
for name, x, lam in zip(("fast", "middle", "slow"), states, eigen):
    print(f"{name}: x {x:.4f}, coverage {x/(1+x):.4f}")
    print(f"  surface pressure {x/K_torr:.5f} Torr")
    print(f"  growth {(b-x)*growth_unit:.4f} nm/s = "
          f"{(b-x)*growth_unit*3.6:.3f} um/h")
    print(f"  largest eigenvalue {lam:.3f} 1/s")
print(f"Middle state e-folding time {1/eigen[1]:.2f} s")
print(f"k window {da_low*k_m*100:.1f} to {da_high*k_m*100:.1f} cm/s")
print(f"Fold x at fixed Da: {fold_x[0]:.3f} and {fold_x[1]:.3f}")
print(f"Jump to slow, rising feed, uniform surface: {b_up/K_torr:.5f} Torr")
print(f"Jump to fast, falling feed, uniform surface: {b_down/K_torr:.5f} Torr")
print(f"Collision velocity v/4 {collision*100:.0f} cm/s")
for sticking in (1.0, 0.1):
    rates = ", ".join(f"{r:.4f}" for r in finite_adsorption(sticking))
    print(f"Sticking {sticking:.1f}: growth {rates} nm/s")
for T_gas, alpha in ((600.0, 0.3), (600.0, 1.0), (300.0, 0.3), (300.0, 1.0)):
    b_s, da_s = soret(T_gas, alpha)
    print(f"Soret, gas {T_gas:.0f} K, factor {alpha:.1f}: KC {b_s:.2f},"
          f" Da {da_s:.1f}, states {len(steady_states(b_s, da_s))}")
print(f"Ga-Ga repulsion that removes multiplicity {g_limit*kT/const.e:.4f} eV")
print(f"Tolerable precursor loss {100*(1-b_down/b):.1f} %")
print(f"Pyrolysis inputs {E_gas:.1f} eV, {A_gas:.0e} 1/s (rough)")
print(f"Pyrolysis rate x film diffusion time {pyrolysis:.4f}")
print(f"Warming {warming:.3f} K for {heat:.0f} eV per Ga (rough)")
print(f"Precursor mole fraction {p_feed/p_total:.2e}")
print(f"Desorption energy {E_des/const.e:.3f} eV at {attempt:.0e} 1/s")
print(f"K*C_b falls to 8 at {T_eight:.1f} K")
print("done: every assertion held")
```

It prints:

```
Da windows for three steady states (dimensionless):
 K*C_b = 9: Da from 31.25 to 32.00
 K*C_b = 12: Da from 43.54 to 50.46
 K*C_b = 22: Da from 83.79 to 145.21
Temperature 773 K, total pressure 760 Torr
Precursor feed pressure 0.055 Torr
Adsorption constant K 400 1/Torr
Diffusivity 2.5 cm2/s, film 1.0 cm
k_m 2.50 cm/s, k 250 cm/s
Bulk concentration 6.871e+14 1/cm3
K*C_b 22.00, Da 100.0 (dimensionless)
GaN lattice a 0.319 nm, c 0.519 nm
Ga density 4.373e+22 1/cm3
Site density 1.135e+15 1/cm2
Transport-limited growth 0.3928 nm/s
Peak kinetic growth k/(4K) 0.4464 nm/s
fast: x 0.4578, coverage 0.3140
  surface pressure 0.00114 Torr
  growth 0.3846 nm/s = 1.385 um/h
  largest eigenvalue -2.649 1/s
middle: x 2.8848, coverage 0.7426
  surface pressure 0.00721 Torr
  growth 0.3413 nm/s = 1.229 um/h
  largest eigenvalue 2.033 1/s
slow: x 16.6574, coverage 0.9434
  surface pressure 0.04164 Torr
  growth 0.0954 nm/s = 0.343 um/h
  largest eigenvalue -3.667 1/s
Middle state e-folding time 0.49 s
k window 209.5 to 363.0 cm/s
Fold x at fixed Da: 1.091 and 7.789
Jump to slow, rising feed, uniform surface: 0.06511 Torr
Jump to fast, falling feed, uniform surface: 0.04468 Torr
Collision velocity v/4 9439 cm/s
Sticking 1.0: growth 0.3845, 0.3408, 0.0956 nm/s
Sticking 0.1: growth 0.3832, 0.3361, 0.0972 nm/s
Soret, gas 600 K, factor 0.3: KC 20.39, Da 96.4, states 3
Soret, gas 600 K, factor 1.0: KC 17.08, Da 88.8, states 3
Soret, gas 300 K, factor 0.3: KC 16.56, Da 89.0, states 1
Soret, gas 300 K, factor 1.0: KC 8.54, Da 69.4, states 1
Ga-Ga repulsion that removes multiplicity 0.0388 eV
Tolerable precursor loss 18.8 %
Pyrolysis inputs 2.6 eV, 3e+15 1/s (rough)
Pyrolysis rate x film diffusion time 0.0134
Warming 0.077 K for 3 eV per Ga (rough)
Precursor mole fraction 7.24e-05
Desorption energy 1.624 eV at 1e+13 1/s
K*C_b falls to 8 at 805.8 K
done: every assertion held
```
